# Precursor coverage under irreversible site blocking by a byproduct

## The situation

In one half of a deposition cycle for tantalum oxide, TaCl₅ vapour is admitted over a surface that carries OH groups. A molecule that reacts with an OH group leaves tantalum on the surface and releases HCl. HCl can itself react with an OH group, leaving Cl in its place and releasing water. Such a site no longer accepts TaCl₅ in this pulse. Part of the surface is then lost to the byproduct, and the question is whether a longer pulse can win it back.

Let A be the precursor and B the byproduct. After a long pulse, the coverage of A will turn out to equal A's share of the total adsorption rate. A short pulse leaves sites empty, and the coverage is lower. Two quantities must be kept apart: A's share of the *occupied* sites, which does not depend on the pulse length, and A's coverage of *all* sites, which does.

## Assumptions and rates

All sites are identical, and each adsorbed molecule takes one site. Adsorption needs a vacant site and is irreversible: nothing desorbs, and neither species replaces the other. For HCl this requires that the water it forms is swept away. Adsorbed neighbours do not affect the rates, and the pressures at the surface are constant.

The rates follow from the flux of molecules onto the surface. In a gas of number density \(n\), molecular mass \(m\) and temperature \(T\), the velocity component \(u\) towards the surface has a Maxwell distribution. Only molecules with \(u>0\) arrive, so the flux is

\[
J=n\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty u\,e^{-mu^2/2k_BT}\,du .
\]

The integral equals \(k_BT/m\). With \(n=p/k_BT\),

\[
J=n\sqrt{\frac{k_BT}{2\pi m}}=\frac{p}{\sqrt{2\pi mk_BT}} .
\]

If \(a\) is the surface area per site and \(s_i\) the probability that a molecule of species \(i\) striking a vacant site reacts there, the adsorption rate per vacant site is

\[
r_i=\frac{s_i\,a\,p_i}{\sqrt{2\pi m_ik_BT}},\qquad i=A,B .
\]

These equations hold in any consistent set of units, atomic units included. The numbers below are in the units of reactor practice.

## Solving the site balance

Let \(\theta_A\) and \(\theta_B\) be the fractions of sites taken by A and B, and \(v=1-\theta_A-\theta_B\) the vacant fraction. A prime denotes a time derivative. Then

\[
\theta_A'=r_Av,\qquad \theta_B'=r_Bv .
\]

Adding the two equations and using \(v'=-\theta_A'-\theta_B'\) gives

\[
v'=-Rv,\qquad R=r_A+r_B .
\]

The surface is bare at first, so \(v(0)=1\) and \(v=e^{-Rt}\). Integrating the balance for A from \(\theta_A(0)=0\),

\[
\theta_A(t)=r_A\int_0^t e^{-Rt'}dt'=\frac{r_A}{R}\left(1-e^{-Rt}\right).
\]

With the rate share \(f=r_A/R\), the result is

\[
\boxed{\theta_A(t)=f\left(1-e^{-Rt}\right),\qquad f=\frac{r_A}{r_A+r_B}}
\]

The occupied fraction is \(\theta_A+\theta_B=1-v=1-e^{-Rt}\). Hence, for every \(t>0\),

\[
\frac{\theta_A}{\theta_A+\theta_B}=f .
\]

This share holds for any pulse length. The coverage of all sites falls short of \(f\) by \(fe^{-Rt}\) and approaches \(f\) from below. It reaches 99% of \(f\) when \(e^{-Rt}=0.01\), that is, at \(t=\ln(100)/R\).

A single site shows why. It belongs to whichever species arrives first. The probability that A arrives between \(t\) and \(t+dt\), with neither species having arrived before, is \(r_Ae^{-r_At}e^{-r_Bt}dt\). Its integral over all times is \(r_A/(r_A+r_B)=f\). Waiting longer decides more sites, but it does not change the odds at any of them.

For a short pulse, expanding the exponential gives

\[
\theta_A=r_At\left(1-\tfrac12Rt+\dots\right).
\]

To leading order the byproduct has no effect, because hardly any sites are blocked yet. Its effect enters through \(R\) in the next term.

At fixed \(r_A\), adding B also makes the surface saturate sooner, since \(1/R<1/r_A\). In this model, a coverage that has stopped rising therefore shows that the vacant sites are used up, not that the precursor holds all sites.

## The share in terms of pressures

Dividing numerator and denominator of \(f\) by \(r_A\), and inserting the rates,

\[
f=\frac{1}{1+r_B/r_A},\qquad
\frac{r_B}{r_A}=\frac{s_Bp_B}{s_Ap_A}\sqrt{\frac{m_A}{m_B}} .
\]

The site area cancels. At fixed pressures, temperature enters only through the reaction probabilities. Raising both pressures by the same factor shortens the time to saturation but leaves \(f\) unchanged. The square root favours the lighter molecule, which moves faster and strikes the surface more often at equal pressure.

## Worked example: TaCl₅ and HCl

The parameters are rough values chosen for the regime of this process: 525 K, 0.050 Torr of TaCl₅, 0.010 Torr of HCl, and 0.50 nm² per site. The reaction probabilities \(s_A=1.0\times10^{-3}\) and \(s_B=5.0\times10^{-4}\) are assumed.

The fluxes are \(4.050\times10^4\) and \(2.539\times10^4\) nm⁻² s⁻¹. Multiplying each by its reaction probability and the site area,

\[
r_A=4.050\times10^4\times10^{-3}\times0.50=20.25\ \text{s}^{-1},
\]
\[
r_B=2.539\times10^4\times5.0\times10^{-4}\times0.50=6.35\ \text{s}^{-1}.
\]

Thus \(R=26.60\) s⁻¹ and \(f=20.25/26.60=0.761\). The pressure formula agrees: with \(\sqrt{m_A/m_B}=3.134\), the rate ratio is \(0.5\times0.2\times3.134=0.3134\), and \(1/1.3134=0.761\).

HCl supplies one sixth of the combined pressure of the two reactants but takes 24% of the sites. Its low mass raises its share of the impacts to 39%; its smaller reaction probability then lowers its share of the sites.

The time constant \(1/R\) is 0.038 s, and 99% of \(f\) is reached in 0.17 s. The coverage is 0.419 after 0.03 s, 0.708 after 0.1 s and 0.761 after 0.5 s. It is still 0.761 after 2 s. At each of these times A holds 0.761 of the occupied sites.

The first-arrival argument was also tried by drawing random arrival times for 400,000 independent sites. The fraction taken by A was 0.7616 in the end and 0.4187 after 0.03 s, against 0.7614 and 0.4186 from the formula. The statistical uncertainty is below 0.001.

To turn coverage into thickness, suppose that all adsorbed tantalum stays and that the following water pulse restores the sites. A rough oxide density of 8.2 g/cm³ corresponds to 22.35 Ta atoms per nm³. The growth per cycle is then

\[
\frac{0.761/0.50}{22.35}\ \text{nm}=0.068\ \text{nm}=0.68\ \text{Å}.
\]

Without HCl it would be 0.089 nm at the same site area.

## When the share changes during the pulse

From \(\theta_A'=r_Av\) and \(v'=-Rv\) it follows that \(\theta_A'=-fv'\), even if the rates vary. If \(v\) falls from \(v_0\) to zero, integration gives

\[
\theta_A(\infty)=\theta_{A0}+\int_0^{v_0}f\,dv ,
\]

where \(f\) is the share at the moment when the vacant fraction is \(v\). The final coverage counts each value of \(f\) by the number of sites filled while it applied.

If \(f\) is constant, the limit is \(\theta_{A0}+f(1-\theta_{A0}-\theta_{B0})\): only the sites that were vacant at the start are shared out. The pressures may vary in time without affecting this limit, provided that their ratio stays fixed and the exposure \(\int R\,dt\) grows without bound, so that \(v\to0\).

If the ratio changes, the order of arrival matters. Let the surface be bare and let B arrive a time \(t_1\) after A. At first \(f=1\), and \(v\) falls to \(e^{-r_At_1}\). The remaining sites are shared as before, so

\[
\theta_A(\infty)=1-e^{-r_At_1}+fe^{-r_At_1}=1-(1-f)e^{-r_At_1}.
\]

If A is the late one, \(f=0\) until \(v=e^{-r_Bt_1}\), and the limit is \(fe^{-r_Bt_1}\). For a delay of 0.020 s, the final coverage is 0.84 when HCl is late and 0.67 when TaCl₅ is late. A delay of about half the time constant thus shifts the result by nearly a tenth of all sites, and no later exposure at constant pressures removes the shift.

## If the byproduct can leave

A site where HCl has left Cl and released water cannot be freed by simple desorption, since water is needed to restore the OH group. Suppose instead that B is held as a whole molecule, which desorbs at a rate \(k_d\) and frees its site. The adsorption rates of the example are kept as an illustration. The balances become

\[
v'=-Rv+k_d\theta_B,\qquad \theta_B'=r_Bv-k_d\theta_B .
\]

The matrix of this linear system has trace \(-(R+k_d)<0\) and determinant \(Rk_d-r_Bk_d=r_Ak_d>0\). Both \(v\) and \(\theta_B\) therefore decay to zero, and \(\theta_A\to1\). For any nonzero \(k_d\), a sufficiently long pulse gives A the whole surface. If \(k_d\ll R\), the coverage first levels off near \(f\), but this plateau is temporary. With faster desorption no such plateau forms.

To find the gain during a pulse, write \(v=e^{-Rt}+w\), where \(w\) is the small change due to desorption. To first order in \(k_d\), \(\theta_B\) may be replaced by its value without desorption:

\[
w'=-Rw+k_d(1-f)\left(1-e^{-Rt}\right),\qquad w(0)=0 .
\]

Integrate from 0 to \(t\), with \(Rt\gg1\) so that exponentials can be dropped:

\[
R\int_0^tw\,dt'=k_d(1-f)\left(t-\frac1R\right)-w(t).
\]

By then \(w\) has settled at \(k_d(1-f)/R\). The gain in \(\theta_A\) is \(r_A\int w\,dt'\), so

\[
\Delta\theta_A=f(1-f)k_d\left(t-\frac2R\right).
\]

One \(1/R\) is the delay in filling sites with B, the other the delay in refilling those that B has left. The formula requires \(k_dt\ll1\), \(k_d\ll R\) and \(Rt\gg1\).

Take \(k_d=\nu e^{-E/k_BT}\) with an assumed \(\nu=10^{13}\) s⁻¹. For a barrier \(E=1.6\) eV, \(k_d=4.37\times10^{-3}\) s⁻¹, and a 0.5 s pulse gains

\[
0.761\times0.239\times4.37\times10^{-3}\times0.425=3.4\times10^{-4},
\]

in agreement with the solution of the full linear system. For 1.4 eV the full solution gives a gain of 0.026. A gain near 0.01 corresponds to a barrier of about 1.45 eV. Whether blocking counts as irreversible thus depends on the barrier, the temperature and the pulse length together.

## If the precursor needs two sites

Let each A molecule need two vacant sites. If vacant and occupied sites are randomly mixed, the chance of finding such a pair is proportional to \(v^2\). Keep \(r_A\) as the rate at which A fills sites on a bare surface. Since each molecule takes two sites, molecules then adsorb at half the rate of the example:

\[
\theta_A'=r_Av^2,\qquad \theta_B'=r_Bv .
\]

The share at vacancy \(v\) is now \(r_Av^2/(r_Av^2+r_Bv)=r_Av/(r_Av+r_B)\), which falls as the surface fills. Since B still takes single sites, \(v\to0\), and

\[
\theta_A(\infty)=\int_0^1\left(1-\frac{r_B}{r_Av+r_B}\right)dv
=1-\frac{r_B}{r_A}\ln\left(1+\frac{r_A}{r_B}\right).
\]

With the rates of the example this is \(1-0.313\ln4.19=0.55\) instead of 0.76. As each molecule covers two sites, there are only 0.28 Ta atoms per site. If instead molecules adsorb on the bare surface at the rate of the example, \(r_A\) is replaced by \(2r_A\), and the same formula gives \(1-0.157\ln7.38=0.69\), or 0.34 Ta atoms per site. A constant share of the occupied sites thus depends on both species needing the same number of vacant sites. If both need adjacent pairs of fixed sites, isolated vacancies can remain, and the coverage of all sites then stays below \(f\).

## If gas transport is not fast enough

Let the stated pressures hold at the outer edge of a gas film of thickness \(\delta\). A steady diffusive flux \(J\) through it needs a pressure difference \(gJ\), with \(g=\delta k_BT/D\) and \(D\) the diffusion coefficient. Let \(c_i=r_i/(ap_i)\) be the adsorbed flux per unit pressure on a bare surface, and let each reacting TaCl₅ release one HCl. To first order, the surface pressures are

\[
p_A(1-c_Ag_Av),\qquad
p_B\left[1+\left(\frac{g_Bc_Ap_A}{p_B}-c_Bg_B\right)v\right].
\]

A small relative change \(x\) in \(r_A\) and \(y\) in \(r_B\) changes \(f\) by \(f(1-f)(x-y)\). Here both are proportional to \(v\), and \(\int_0^1v\,dv=\tfrac12\). Therefore

\[
\Delta\theta_A(\infty)=-\tfrac12f(1-f)\left(c_Ag_A+\frac{g_Bc_Ap_A}{p_B}-c_Bg_B\right).
\]

For a 5 mm film in nitrogen at 1 Torr total pressure, with \(D\) estimated from hard-sphere collisions, the three terms are 0.0165, 0.0316 and 0.0099. The shift is \(-0.0035\), and integrating the film model numerically gives \(-0.0034\). This assumes that both gases already fill the film when adsorption begins. The steady-film picture is then reasonable, because diffusion across the film takes about 2 ms against a time constant of 38 ms. If the film holds only nitrogen at the start, HCl crosses it sooner than TaCl₅, and this head start raises the loss to about 0.006.

## The model beside a real process

The growth of 0.068 nm per cycle has the size expected of oxide deposition, roughly some hundredths of a nanometre to a tenth. This is no independent confirmation, since the site area was an input. The reaction probabilities are also uncertain. With everything else fixed, halving \(s_B\) gives \(f=0.86\), and doubling it gives 0.61.

In a reactor, much of the HCl comes from the reaction upstream, so its pressure varies with time and position. The delays treated above raise the final coverage by 0.08 or lower it by 0.09, depending on which gas is late. A real surface may also bind TaCl₅ through one OH group or two; if every molecule needed two, the coverage would fall by about 0.07 with the molecular adsorption rate kept, or by about 0.2 with the site-filling rate kept, and the tantalum per site would drop from 0.76 to about 0.3. That is far more than the 0.003 to 0.006 lost through the gas film for the chosen reaction probabilities. Differences between sites, interactions between adsorbed species and etching of the oxide by TaCl₅ have been left out, and their effect has not been estimated. The numerical output gives the remaining intermediate values.

## Numbers as computed

```
Temperature: 525 K; kT: 0.04524 eV
TaCl5 pressure: 0.050 Torr
HCl pressure: 0.010 Torr
Total pressure: 1.0 Torr
Reaction probability TaCl5: 1.0e-03; HCl: 5.0e-04
Site area: 0.50 nm^2
Mass TaCl5: 358.20 u; HCl: 36.46 u
Square root of mass ratio: 3.1345
TaCl5 flux: 4.0502e+04 nm^-2 s^-1
HCl flux: 2.5390e+04 nm^-2 s^-1
r_A: 20.251 s^-1; r_B: 6.348 s^-1; R: 26.599 s^-1
Rate ratio r_B/r_A: 0.3134
Precursor share f: 0.7614; blocked share: 0.2386
Time constant 1/R: 0.0376 s; time to 99% of f: 0.1731 s
Pulse 0.01 s: theta_A 0.1778, of occupied 0.7614
Pulse 0.03 s: theta_A 0.4186, of occupied 0.7614
Pulse 0.10 s: theta_A 0.7081, of occupied 0.7614
Pulse 0.20 s: theta_A 0.7576, of occupied 0.7614
Pulse 0.50 s: theta_A 0.7614, of occupied 0.7614
Pulse 2.00 s: theta_A 0.7614, of occupied 0.7614
Shortfall f*exp(-Rt) at 0.5 s: 1.28e-06
Random arrivals, 400000 sites: final 0.7616
Random arrivals, 0.03 s pulse: 0.4187
Oxide density (rough): 8.2 g/cm^3
Ta atoms per volume: 22.35 nm^-3
Growth per cycle: 0.0681 nm = 0.681 angstrom
Growth per cycle without HCl: 0.0895 nm
f with HCl probability halved: 0.8645
f with HCl probability doubled: 0.6147
Delay of one gas: 0.020 s
Final theta_A, HCl late: 0.8408; TaCl5 late: 0.6706
Release attempt rate (assumed): 1e+13 s^-1
Release rate at 1.6 eV: 4.372e-03 s^-1
Release rate at 1.4 eV: 3.636e-01 s^-1
Gain in 0.5 s at 1.6 eV: 3.372e-04
Same gain from the formula: 3.374e-04
Gain in 0.5 s at 1.4 eV: 0.0264
Takeover time 1/(f k_d) at 1.6 eV: 300.4 s
Barrier for gain near 0.01: 1.447 eV
Computed gain at that barrier: 0.00978
Final theta_A if TaCl5 needs two sites: 0.5509
Film thickness: 5.0 mm
Collision diameters with N2: TaCl5 0.50 nm, HCl 0.35 nm
Diffusion TaCl5: 133.4 cm^2/s; HCl: 348.5 cm^2/s
Film diffusion time, TaCl5: 1.87 ms
Film term c_A g_A (TaCl5 depletion): 0.0165
Film term g_B c_A p_A/p_B (HCl release): 0.0316
Film term c_B g_B (HCl uptake): 0.0099
Final theta_A with film: 0.7579
Film shift: computed -0.00343, formula -0.00347
```
